# Line energy of a step on a ferroelectric domain wall

## The physical situation

A 180-degree domain wall separates two regions of opposite polarization. In a perfect crystal its energy depends on where it sits relative to the atomic planes, so it rests in one of a set of parallel valleys a distance $a$ apart. In a weak field the wall need not cross the barrier to the next valley everywhere at once. A patch can cross first, and the wall then advances as the edge of the patch spreads. That edge is a step: on one side the wall lies in the old valley, on the other side in the new one. The energy of the step per unit length sets the cost of making such a patch. The question is how this energy follows from the wall tension and the barrier between valleys.

## The model

Let the flat wall have its normal along $x$ and let the polarization point along $\pm z$. The wall is described as a sheet with displacement $u$ along $x$. We take a straight step whose line runs along $z$, parallel to the polarization, so that $u=u(y)$. The normal to the wall then stays in the $xy$ plane, perpendicular to the polarization, and the step carries no bound charge.

The potential energy per unit projected area is

$$V(u)=V_0\sin^2\frac{\pi u}{a}.$$

Its minima are at $u=0,\pm a,\dots$, and $V_0$ is the full height of the barrier. The wall tension $\sigma$ is the energy per unit true area. A strip of projected width $dy$ has true width $\sqrt{1+u'^2}\,dy$, with $u'=du/dy$. Relative to a flat wall in a valley, the energy per unit length of step is therefore

$$E_{\rm full}[u]=\int_{-\infty}^{\infty}\left[\sigma\left(\sqrt{1+u'^2}-1\right)+V(u)\right]dy .$$

For small slopes $\sqrt{1+u'^2}-1\approx u'^2/2$, and

$$E[u]=\int_{-\infty}^{\infty}\left[\frac{\sigma}{2}u'^2+V(u)\right]dy,\qquad u(-\infty)=0,\quad u(\infty)=a. \tag{1}$$

The field and the temperature are zero for now.

**If the tension depends on orientation.** Let the wall be tilted by $\theta=\arctan u'$, with $\sigma(\theta)\approx\sigma_0+\tfrac12\sigma''\theta^2$. The energy per projected area is $\sigma(\theta)\sqrt{1+u'^2}$. To second order in the slope this is

$$\left(\sigma_0+\tfrac12\sigma''u'^2\right)\left(1+\tfrac12u'^2\right)\approx\sigma_0+\tfrac12(\sigma_0+\sigma'')u'^2 .$$

The coefficient $\sigma$ in (1) is then the stiffness $\sigma_0+\sigma''$. Below, the tension is taken as isotropic and the two coincide.

## The minimum energy

The two terms in (1) compete. A wide step has little slope but keeps much of the wall on the barrier, and a narrow step does the reverse. The best compromise follows from completing the square:

$$\frac{\sigma}{2}\left(u'-\sqrt{\frac{2V}{\sigma}}\right)^2=\frac{\sigma}{2}u'^2-\sqrt{2\sigma V}\,u'+V .$$

Solving for the integrand of (1) and integrating gives

$$E[u]=\int_{-\infty}^{\infty}\frac{\sigma}{2}\left(u'-\sqrt{\frac{2V}{\sigma}}\right)^2dy+\int_{-\infty}^{\infty}\sqrt{2\sigma V(u)}\;u'\,dy .$$

In the last term $u'\,dy=du$. The integrand is the derivative of a function of $u$ alone, so the integral depends on the end values $0$ and $a$ and not on the path between them. The first term cannot be negative. Hence every step obeys

$$E[u]\ \ge\ \int_0^a\sqrt{2\sigma V(u)}\,du, \tag{2}$$

with equality if

$$u'=\sqrt{\frac{2V(u)}{\sigma}} . \tag{3}$$

For the sine potential, $\sqrt{V}=\sqrt{V_0}\,|\sin(\pi u/a)|$, and the sine is positive between the valleys. Since

$$\int_0^a\sin\frac{\pi u}{a}\,du=\frac{a}{\pi}\left[-\cos\frac{\pi u}{a}\right]_0^a=\frac{2a}{\pi},$$

the line energy is

$$\boxed{\lambda=\frac{2a}{\pi}\sqrt{2\sigma V_0}} \tag{4}$$

provided that a profile obeying (3) exists.

## The profile

With the sine potential, (3) reads $u'=\sqrt{2V_0/\sigma}\,\sin(\pi u/a)$. Separating the variables and using

$$\int\frac{du}{\sin(\pi u/a)}=\frac{a}{\pi}\ln\tan\frac{\pi u}{2a}$$

we obtain, with $y=0$ placed where $u=a/2$,

$$\ln\tan\frac{\pi u}{2a}=\frac{y}{\xi},\qquad \xi=\frac{a}{\pi}\sqrt{\frac{\sigma}{2V_0}},$$

$$u(y)=\frac{2a}{\pi}\arctan e^{y/\xi}. \tag{5}$$

This runs from $0$ to $a$, so the bound is reached. The steepest point is the middle, where $u'=\sqrt{2V_0/\sigma}=a/(\pi\xi)$.

Equation (3) also says that $\tfrac{\sigma}{2}u'^2=V$ at every point: half of $\lambda$ is stretching energy and half is potential energy. A stiffer wall makes a wider step, and a higher barrier makes a narrower one, but both raise the energy as a square root.

**Comparison with a straight ramp.** Let $u$ rise linearly over a width $w$. The slope is $a/w$ and the mean of $\sin^2$ is $1/2$, so

$$E(w)=\frac{\sigma a^2}{2w}+\frac{V_0w}{2}.$$

Setting $dE/dw=0$ gives $w=a\sqrt{\sigma/V_0}$ and $E=a\sqrt{\sigma V_0}$. This exceeds $\lambda$ by the factor $\pi/(2\sqrt2)\approx1.11$, in agreement with (2).

**Numerical test.** The energy (1), discretized on a fine grid, was minimized from a ramp with the midpoint held at $a/2$. The parameter sets $(\sigma,V_0,a)$, in mJ/m², mJ/m² and nm, were $(100,10,0.4)$, $(40,2,0.7)$ and $(9,0.05,0.3)$. The largest relative difference from (4) was $1.4\times10^{-4}$.

## When the slope is not small

The full area can be kept. Assume $V_0<\sigma$ and consider the two plane vectors

$$(1,\;u')\quad\text{and}\quad\left(\sigma-V,\;\sqrt{2\sigma V-V^2}\right).$$

The first has length $\sqrt{1+u'^2}$. The second has length $\sigma$, because $(\sigma-V)^2+2\sigma V-V^2=\sigma^2$. A scalar product is at most the product of the lengths, so

$$\sigma\sqrt{1+u'^2}\ \ge\ \sigma-V+u'\sqrt{2\sigma V-V^2}.$$

Moving $\sigma-V$ to the left produces the integrand of $E_{\rm full}$. Integration over $y$ gives

$$E_{\rm full}\ \ge\ \lambda_{\rm full}=\int_0^a\sqrt{2\sigma V-V^2}\,du .$$

Equality holds when the vectors are parallel, $u'=\sqrt{2\sigma V-V^2}/(\sigma-V)$. This slope is finite for $V_0<\sigma$, so the minimum is reached.

For small $V/\sigma$ the integrand is $\sqrt{2\sigma V}\,(1-V/4\sigma)$. The correction needs the ratio of $\int\sin^3$ to $\int\sin$ over half a period, which is $(4/3)/2=2/3$. Therefore

$$\frac{\lambda_{\rm full}}{\lambda}\approx1-\frac{V_0}{4\sigma}\cdot\frac23=1-\frac{V_0}{6\sigma}. \tag{6}$$

The small-slope formula is slightly too high, because $u'^2/2$ overestimates the added area.

## An example in the regime of lead titanate

Take $\sigma=100$ mJ/m², $V_0=10$ mJ/m² and $a=0.4$ nm. The tension and the spacing are round values for a 180-degree wall in PbTiO₃. The barrier is an assumed value, chosen for illustration; the real one may be several times larger. A convenient unit is $1\ \text{mJ/m}^2\times1\ \text{nm}=1$ pJ/m. Then

$$\xi=\frac{0.4}{\pi}\sqrt{\frac{100}{20}}\ \text{nm}=0.285\ \text{nm},$$

$$\lambda=\frac{2(0.4)}{\pi}\sqrt{2(100)(10)}\ \text{pJ/m}=11.4\ \text{pJ/m}=71\ \text{meV/nm}.$$

The best straight ramp would cost 12.65 pJ/m. The largest slope is 0.447, and keeping the full area lowers the line energy by 1.7 %, as (6) predicts with $V_0/6\sigma=1/60$.

The width is a more serious matter: $\xi$ is smaller than the lattice spacing. The energy per lattice spacing of 0.4 nm is 28 meV, close to the thermal energy of 26 meV at 300 K. Both facts call for an estimate of what the smooth, cold sheet leaves out.

## The lattice along the wall

Replace the sheet by rows parallel to the step, a distance $b$ apart:

$$E_{\rm rows}=b\sum_j\left[\frac{\sigma}{2}\left(\frac{u_{j+1}-u_j}{b}\right)^2+V(u_j)\right].$$

The step can now sit in inequivalent positions. The table gives the lowest energy, and the energy with one row held at $u=a/2$, on top of the barrier. Here $\sigma=100$ mJ/m² and $a=b=0.4$ nm are held fixed.

| $V_0$ (mJ/m²) | $\xi$ (nm) | $\lambda$ (pJ/m) | lowest (pJ/m) | row on top (pJ/m) |
|---:|---:|---:|---:|---:|
| 1 | 0.90 | 3.60 | 3.59 | 3.59 |
| 3 | 0.52 | 6.24 | 6.18 | 6.19 |
| 10 | 0.28 | 11.4 | 10.8 | 11.2 |
| 30 | 0.16 | 19.7 | 15.3 | 20.7 |

For the example the lowest step lies 5 % below (4). The difference between the last two columns, about 0.4 pJ/m, is the energy per length needed to bring a straight step to the symmetric position halfway between two resting places. At $V_0=30$ mJ/m² this difference has grown to more than 5 pJ/m, and (4) overestimates the lowest step by 29 % of the row value.

There is a simple limit on the other side. Put every row at the bottom of a valley, with one abrupt jump between neighbours. No row pays potential energy, and the single stretched link costs

$$b\,\frac{\sigma}{2}\left(\frac{a}{b}\right)^2=\frac{\sigma a^2}{2b},$$

which is 20 pJ/m here. This is an upper bound on the lowest row energy for any $V_0$, whereas (4) grows without limit. The two are equal when

$$\frac{2a}{\pi}\sqrt{2\sigma V_0}=\frac{\sigma a^2}{2b}\quad\Rightarrow\quad \frac{V_0}{\sigma}=\frac{\pi^2a^2}{32\,b^2},$$

or about 0.31 for $a=b$. Above this ratio (4) is certainly too high for the row model. The table shows that it loses accuracy earlier.

## Temperature

Thermal motion spreads the wall over part of the potential and weakens the barrier it feels. Write $V=\tfrac12V_0[1-\cos(2\pi u/a)]$. If $u$ fluctuates about a valley with a Gaussian distribution, then

$$r\equiv\left\langle\cos\frac{2\pi u}{a}\right\rangle=\exp\left(-\frac{2\pi^2\langle u^2\rangle}{a^2}\right).$$

The mean curvature of the potential is reduced by the same factor, from $2\pi^2V_0/a^2$ to $2\pi^2V_0r/a^2$. Divide the wall into square cells of side $b$. Equipartition over its modes, with wave numbers $q_y,q_z$ measured in units of $1/b$, gives

$$\langle u^2\rangle=\frac{k_BT}{\sigma}\,G(m^2),\qquad m^2=\frac{2\pi^2V_0\,r\,b^2}{\sigma a^2},$$

$$G(m^2)=\int_{-\pi}^{\pi}\!\int_{-\pi}^{\pi}\frac{dq_y\,dq_z}{(2\pi)^2}\,\frac{1}{4-2\cos q_y-2\cos q_z+m^2}.$$

Because $m^2$ contains $r$, the equations are solved self-consistently. At 60 K the result is $r=0.805$, and Monte Carlo sampling of the wall with the full sine potential gives the same three digits. At 300 K the Gaussian value is 0.163 and the sampled one 0.214, uncertain by about 0.002: the Gaussian form is then only a rough guide.

Replacing $V_0$ by $V_0r$ in (4) estimates the free energy of the step:

$$\lambda(300\ \text{K})\approx11.4\sqrt{0.163}\ \text{pJ/m}\approx4.6\ \text{pJ/m}.$$

With the sampled cosine it would be $11.4\sqrt{0.214}\approx5.3$ pJ/m. This replacement accounts for the weakened barrier only. The step also fluctuates as a line, which lowers its free energy further, so these values are too high for the sheet model. The effect is large: integrating the sampled force on a boundary twisted from $0$ to $a$, on a grid of $16\times32$ cells, gives a step free energy of roughly 2.6 pJ/m at 300 K. For a sheet without bound charge the reduction is thus by more than half, with $\sigma$ and $V_0$ held at their given values.

**The weak-barrier limit.** For small $m^2$ the long waves dominate. The denominator becomes $q^2+m^2$, and

$$G\approx\frac{1}{4\pi}\ln\frac{c}{m^2},$$

with $c$ a constant set by the short-wave cutoff. Then

$$r\approx\left(\frac{m^2}{c}\right)^{T/T_R},\qquad T_R=\frac{2\sigma a^2}{\pi k_B}.$$

Since $m^2=\kappa r$ with $\kappa\propto V_0$, a nonzero solution satisfies $r^{1-T/T_R}=(\kappa/c)^{T/T_R}$. For $T<T_R$ this gives a small positive $r$ when $V_0$ is small. For $T>T_R$ it would require $r>1$, which a mean cosine cannot have, so $r=0$ remains. In this Gaussian theory a weakly pinned wall is thus rough above $T_R$, and its step free energy vanishes. The example has $T_R\approx740$ K, so 300 K lies below it. This limit belongs to a sheet without bound charge. In a ferroelectric, fluctuations along the polarization carry such charge, and if it is unscreened $\langle u^2\rangle$ stays finite even without a barrier; $T_R$ then does not apply.

## A step across the polarization

Turn the step line so that $u$ varies along $z$. The wall now has a slope along the polarization, and the jump of $2P$ in polarization leaves a bound charge of magnitude $2P\,|du/dz|$ per projected area. Integrated across the step, this is a line charge

$$q=2Pa=2(0.75\ \text{C/m}^2)(0.4\ \text{nm})=0.60\ \text{nC/m}$$

for $P=75$ µC/cm². Suppose that it is screened at a radius $R\gg\xi$ in a medium of relative permittivity $\varepsilon_r$. A thin line charge has potential $(q/2\pi\varepsilon_0\varepsilon_r)\ln(R/\rho)$ at distance $\rho$. Two elements of the spread-out charge also differ in height along $x$, by at most 0.447 (the largest slope) times their separation along $z$. We neglect this difference, which changes the logarithm by at most $\tfrac12\ln(1+0.447^2)\approx0.09$. Half of the charge times the potential, averaged over the spread-out charge, is then

$$E_q\approx\frac{q^2}{4\pi\varepsilon_0\varepsilon_r}\left[\ln\frac{R}{\xi}-\left\langle\ln\frac{|z-z'|}{\xi}\right\rangle\right].$$

For the profile (5) the average is 0.084. With the assumed values $\varepsilon_r=100$ and $R=10$ nm, $E_q\approx110$ pJ/m, about ten times $\lambda$. The step could lower its total energy by spreading out, so this is the cost of the unrelaxed profile and not of the best one. For the profile (5) the charge energy is thus far from negligible. Since (4) omits it, (4) should not be applied to such a step, nor to the whole rim of a closed patch, parts of which run across the polarization.

## What the number means for a real wall

For PbTiO₃ near room temperature, a spacing of 0.4 nm, a polarization of 75 µC/cm² and a tension of order 100 mJ/m² are reasonable rough values. The barrier is the least certain input. Going from $V_0=3$ to 30 mJ/m² at fixed $\sigma$ and $a$ moves (4) from 6 to 20 pJ/m. At the upper end (4) is no longer reliable: the row model gives 15 pJ/m there. First-principles estimates for this wall, roughly $\sigma\approx130$ and $V_0\approx37$ mJ/m², lie in that regime: $V_0/\sigma\approx0.28$, $\xi$ is less than half a lattice spacing, and (4) exceeds the row value by about a quarter. A step that narrow is comparable to the thickness of the wall itself, so even the row model, which borrows $\sigma$ as its stiffness, is only a rough guide. For a step along the polarization, temperature is a further large uncertainty. In the sheet model the weakened barrier alone lowers 11.4 pJ/m to roughly 5 pJ/m at 300 K, and the fluctuations of the step lower it further, to roughly 2.6 pJ/m. That model omits the electrostatic cost of wall fluctuations along the polarization. For a wave number $q$ in that direction, the unscreened cost is $2P^2/(\varepsilon_0\varepsilon_r\sigma q)$ times the tension term. With $\varepsilon_r=100$ this ratio is 1.6 at $q=\pi/b$ and larger for longer waves. The thermal reduction in a real wall can therefore be smaller, and the value at 300 K is not settled here. Defects are also omitted, and their influence is not estimated here.

An applied field $E_z$ adds a tilt of magnitude $2PE_z$ per unit displacement to the potential. The steepest slope of $V$ is $\pi V_0/a$, so for $2PE_z>\pi V_0/a$ no valleys remain and a step between them has no meaning. In weaker fields the valleys are unequal and the step is driven sideways; $\lambda$ is its static energy in the limit of zero field.

## Calculated quantities

```
INPUTS (round values, rough PbTiO3 regime)
wall tension sigma            100 mJ/m2
Peierls barrier V0            10 mJ/m2
valley distance a = row b     0.4 nm
temperature                   300 K
polarization                  75 uC/cm2
relative permittivity         100
screening radius              10 nm
STEP
largest formula error, 3 sets 1.4e-04 (relative)
width parameter xi            0.285 nm
largest slope du/dy           0.447
line energy lambda            11.39 pJ/m
line energy lambda            71.1 meV/nm
lambda times b                28.4 meV
best straight ramp            12.65 pJ/m
NEGLECTED EFFECTS
full-area line energy         11.20 pJ/m
full-area change              -1.68 %
slope coefficient (1/6)       0.1668
rows: lowest step             10.819 pJ/m
rows: step on barrier top     11.203 pJ/m
rows: change of lowest step   -5.00 %
thermal energy kT             25.9 meV
roughening temperature        738 K (weak potential)
<cos> at 60 K, Gaussian      0.805
<cos> at 60 K, sampled       0.805
<cos> at 300 K, Gaussian     0.163
<cos> at 300 K, sampled      0.214
step free energy estimate     4.60 pJ/m at 300 K
line charge, step across P    0.60 nC/m
mean log of separation        0.084
its electrostatic energy      112 pJ/m
electrostatic energy/lambda   9.9
SCAN: V0 mJ/m2, xi nm, then pJ/m: lambda, rows lowest, rows top
    1   0.900    3.601    3.591    3.591
    3   0.520    6.238    6.183    6.185
   10   0.285   11.388   10.819   11.203
   30   0.164   19.725   15.306   20.703
```
